# The ionic–covalent crossing distance of methyllithium and its bond length

**Question.** Two simple pictures can be drawn of the bond in an isolated CH₃Li molecule: neutral Li and CH₃ sharing an electron pair, or Li⁺ beside CH₃⁻. Far apart, the neutral fragments have the lower energy. At what lithium–carbon distance does the ion pair overtake them, how does that distance scale with the properties of the fragments, and does the equilibrium bond lie inside or outside it?

**Answer.**

## The two energy curves

Take the zero of energy to be a lithium atom and a methyl radical, both neutral, at rest and far apart. Let $R$ be the Li–C distance. In the simplest covalent picture the neutral fragments do not interact, so

$$E_{\rm cov}(R)=0 .$$

This ignores the energy gained by pairing the two electrons, and its effect on the estimate is examined below.

The ion pair is reached in two steps. Removing an electron from lithium costs its ionisation energy $I$. Attaching that electron to methyl releases the electron affinity $A$, which is positive when the anion is more stable than the radical plus a free electron. The separated ions therefore lie above the neutral fragments by

$$\Delta=I-A .$$

Now let the ions approach. Treat them as point charges $+e$ and $-e$, with the negative charge at the carbon nucleus. The radial force is $-k/r^2$, the minus sign meaning attraction, with $k=e^2/(4\pi\varepsilon_0)$. The potential energy is minus the work done by this force between infinity and $R$:

$$U(R)=-\int_\infty^R\left(-\frac{k}{r^2}\right)dr=\left[-\frac{k}{r}\right]_\infty^R=-\frac{k}{R}.$$

The ionic curve is then

$$E_{\rm ion}(R)=\Delta-\frac{k}{R}.$$

## Where they cross

At the crossing distance $R_c$ the two energies are equal:

$$\Delta-\frac{k}{R_c}=0 .$$

Adding $k/R_c$ to both sides gives $\Delta=k/R_c$. Multiplying by $R_c$ and dividing by $\Delta$ gives

$$R_c=\frac{k}{\Delta}=\frac{k}{I-A}.$$

A crossing at a finite positive distance requires $\Delta>0$. Since $-k/R$ rises steadily with $R$, there is then one crossing, with the ionic curve lower inside it and the covalent curve lower outside.

In electronvolts and ångströms, $k=14.400$ eV Å. Rough values for the fragments are $I=5.4$ eV and $A=0.08$ eV, so

$$\Delta=5.4-0.08=5.32\ \text{eV},\qquad R_c=\frac{14.400}{5.32}=2.71\ \text{Å}.$$

The inputs and the model justify quoting this as about 2.7 Å.

## How it scales

The crossing distance is inversely proportional to the offset $\Delta$. Halving $\Delta$ would double $R_c$ to 5.4 Å, and as $A$ approaches $I$ the crossing moves to infinity. Methyl barely binds an extra electron, so nearly the whole ionisation energy of lithium must be repaid by Coulomb attraction, which requires close approach.

The sensitivity to the electron affinity follows from differentiating $R_c=k(I-A)^{-1}$ at fixed $I$. The power contributes a factor $-1$, and the derivative of $I-A$ with respect to $A$ contributes another:

$$\frac{\partial R_c}{\partial A}=\frac{k}{(I-A)^2}=\frac{R_c}{\Delta}=\frac{2.71}{5.32}=0.51\ \text{Å/eV}.$$

An increase of 0.1 eV in $A$ thus moves the crossing outward by about 0.05 Å. The affinity is small and hard to calculate, but the estimate does not depend on knowing it well.

A calculation of both inputs illustrates this. Coupled-cluster theory with single and double excitations, CCSD, gives $I=5.373$ eV. Adding perturbative triples, CCSD(T), gives $A=-0.126$ eV for methyl. The basis sets are aug-cc-pVDZ on carbon, cc-pVDZ on hydrogen and def2-TZVP on lithium. The negative affinity says that, at this level and without zero-point energy, the anion lies slightly above the radical plus a free electron. It differs from the rough input by about 0.2 eV, more than the rough affinity itself, and a single calculation with basis sets of this size does not settle whether the real anion is bound. With these inputs,

$$R_c=\frac{14.400}{5.373+0.126}=2.62\ \text{Å}.$$

Even an input with the wrong sign moves the crossing by only about 0.1 Å.

## Comparison with the bond length

The point-charge curve cannot supply a bond length: $-k/R$ keeps falling as $R$ decreases, and the repulsion between overlapping electron clouds is missing. The bond length must come from elsewhere. Second-order Møller–Plesset theory (MP2) in the same basis, with the core electrons uncorrelated and threefold symmetry imposed, gives $R_e=2.00$ Å. Hence

$$R_c-R_e=0.71\ \text{Å},\qquad \frac{R_c}{R_e}=1.35 .$$

The bond lies inside the crossing. In energy, the attraction at the bond length is $-14.400/2.00=-7.20$ eV, so

$$E_{\rm ion}(R_e)=5.32-7.20=-1.88\ \text{eV}.$$

Within this model, the ionic curve is the lower one at the bond length by 1.88 eV. To reverse the order there, $\Delta$ would have to exceed 7.20 eV. The uncertainty in the affinity is far too small for that.

## The crossing is not a switch

The true electronic state can mix the two pictures. Represent them by two orthogonal states, covalent first and ionic second, with coupling $V$. Write $D=\Delta-k/R$ for the ionic energy. The energy matrix is

$$H=\begin{pmatrix}0&V\\V&D\end{pmatrix}.$$

Its eigenvalues satisfy $\det(H-E)=0$. Here this reads $(-E)(D-E)-V^2=0$, or $E^2-DE-V^2=0$, so

$$E_\pm=\frac D2\pm\sqrt{\frac{D^2}{4}+V^2},\qquad E_+-E_-=\sqrt{D^2+4V^2}.$$

If $V$ is held constant, the gap is smallest where $D=0$, that is, at $R_c$. The lower energy there is $-|V|$, and the gap is $2|V|$. The curves avoid each other instead of crossing.

The size of $V$ can be estimated from the energy of the molecule stretched to $R_c$. CCSD(T) puts it 1.12 eV below the neutral fragments, with the methyl group kept in the shape it has at the bond length. Setting $-|V|=-1.12$ eV gives an effective coupling of 1.12 eV and, within the two-state model, a gap of 2.24 eV. The model leaves out all other states, including those built on an excited lithium atom, so this gap is not a prediction of an excitation energy of the molecule. The value of 1.12 eV also absorbs whatever the two curves leave out, including the energy spent on bending the methyl radical out of its planar shape, so it is not a pure coupling element.

The composition of the lower state follows from the first row of the eigenvalue equation. With amplitudes $c$ (covalent) and $i$ (ionic), that row reads $Vi=E_-c$, so $c=Vi/E_-$. Inserting this into $c^2+i^2=1$ gives $i^2(V^2/E_-^2+1)=1$, and therefore

$$w_{\rm ion}=i^2=\frac{E_-^2}{E_-^2+V^2}.$$

At the bond length $D=-1.88$ eV, so

$$E_-=-0.94-\sqrt{0.94^2+1.12^2}=-2.40\ \text{eV},$$

$$w_{\rm ion}=\frac{2.40^2}{2.40^2+1.12^2}=0.82 .$$

The ionic state predominates in this model, but a covalent part of nearly one fifth remains.

The width of the changeover also has a simple scale. Take its edges where $|D|=2V$, with $V>0$. On the inner side $D=-2V$, and the formula for the lower energy gives $E_-=-V-\sqrt2\,V=-2.41V$. The ionic weight is then $2.41^2/(2.41^2+1)=0.85$. On the outer side $D=+2V$ and $E_-=V-\sqrt2\,V=-0.41V$, which gives a weight of 0.15. Solving $\Delta-k/R=\mp2V$ for $R$ gives

$$R_{\rm in}=\frac{k}{\Delta+2V}=\frac{14.400}{7.56}=1.90\ \text{Å},$$

$$R_{\rm out}=\frac{k}{\Delta-2V}=\frac{14.400}{3.08}=4.68\ \text{Å}.$$

The bond length of 2.00 Å falls within this interval, near its ionic end. When $V\ll\Delta$, the width becomes $4Vk/\Delta^2$ to first order in $V$, which is a fraction $4V/\Delta$ of $R_c$. Here $V$ is not that small: the first-order fraction would be 0.84, while the edges found above give $(4.68-1.90)/2.71\approx1.0$. In this model the changeover is therefore broad. The outer edge needs particular caution, because the real coupling must vanish at large separation, whereas $V$ has been held constant.

The dipole moment gives a separate view of the charge separation. Hartree–Fock theory gives 6.04 D at the bond length. Full charges $\pm e$ placed 2.00 Å apart would give 9.61 D, so the ratio is 0.63. This need not equal the ionic weight of 0.82: the methyl group has its own charge distribution, which point charges ignore. The large dipole fits a strongly ionic bond, but a ratio below 1 does not by itself show that the electron transfer is incomplete: a full Li⁺CH₃⁻ pair would also give less than 1 if the anion's electrons were displaced towards lithium.

## What the point charges leave out

CCSD(T) places the molecule at its bond length 1.90 eV below the neutral fragments, very close to the $-1.88$ eV of the ionic curve. The agreement does not validate the curve. Once mixing is included, the same model gives $-2.40$ eV, which is 0.50 eV too low. The simple curve omits both mixing, which lowers the energy, and short-range repulsion, which raises it. Its success at this distance rests on compensation between omitted terms.

The shape of the anion can be examined by placing the orbitals of free Li⁺ and free CH₃⁻ side by side, without letting them adjust, in an antisymmetric wavefunction. This Hartree–Fock construction includes the actual charge distribution of each ion and the Pauli repulsion between them. At 40 Å its interaction energy departs from $-k/R$ by 0.78 percent, and at 80 Å by 0.37 percent. The relative departure roughly halves when the distance doubles, as expected for a charge acting on a dipole: an energy of size $k\mu/(eR^2)$, divided by $k/R$, is $\mu/(eR)$. The halving is not exact, because the anion's quadrupole adds a smaller part $q/R^2$ to the relative departure. Multiplied by the distance, the two departures are 0.312 Å and 0.296 Å, and each should equal $\mu/e+q/R$. Solving the two equations gives $\mu/e\approx0.28$ Å for the dipole of the anion about its carbon nucleus. It also gives $q\approx1.3$ Å², which is only a rough value because the percentages are rounded.

At $R_c$ the frozen ions attract by 5.85 eV, which is 0.53 eV more than the point charges do. The dipole found above would by itself contribute about $14.400\times0.28/2.71^2=0.55$ eV of attraction. The close match is accidental, because the quadrupole would add roughly $14.400\times1.3/2.71^3=0.9$ eV. At this short distance the expansion in dipole, quadrupole and higher terms is no longer reliable, and the Pauli repulsion between the overlapping clouds cancels part of the attraction.

To convert this energy into a distance, use the slope of the ionic curve at the crossing:

$$\frac{dE_{\rm ion}}{dR}=\frac{k}{R_c^2}=\frac{14.400}{2.71^2}=1.96\ \text{eV/Å}.$$

Lowering the ionic curve by 0.53 eV moves the crossing outward by about $0.53/1.96=0.27$ Å, in a linear estimate.

Letting the orbitals relax at the same distance lowers the energy by a further 0.80 eV. This can include both polarisation of the ions and partial return of charge to lithium, and the calculation does not separate the two. If all of it were assigned to the ionic curve, the crossing would move outward by another $0.80/1.96=0.41$ Å. That assignment could count some mixing as ionic energy, so the figure indicates a scale and is not a correction to be applied.

The flat covalent curve can err in either direction. Pairing the two electrons lowers the covalent energy, while bending the methyl radical and repulsion between filled shells raise it. If the net effect is a lowering by $w$ near the crossing, the condition becomes $\Delta-k/R=-w$, so $R=k/(\Delta+w)$. An illustrative $w=0.5$ eV gives $14.400/5.82=2.47$ Å. The separate covalent energy has not been calculated here. With the point-charge ionic curve, $w$ would have to reach 1.88 eV to bring the crossing in to the bond length.

These corrections also show how loosely $V$ is defined. Suppose the frozen-ion correction is kept, so that $D=-0.53$ eV at $R=2.71$ Å, while the lower energy remains $-1.12$ eV. The eigenvalue equation $V^2=E(E-D)$ then gives

$$V=\sqrt{(-1.12)(-1.12+0.53)}=0.81\ \text{eV}.$$

The coupling is smaller than before but still substantial. The corrections leave 2.7 Å as a first estimate that may be off by half an ångström or more, with no claim to a sharp boundary.

## From one molecule to the real substance

Solid methyllithium is built from tetramers, in which each methyl group touches several lithium atoms. The assumption of a single ion pair then fails, and the size of the change can be estimated. Put four charges $+e$ and four charges $-e$ on alternate corners of a cube of side $a$. There are 12 unlike pairs at distance $a$, 12 like pairs at $\sqrt2\,a$, and 4 unlike pairs at $\sqrt3\,a$. Their total energy is

$$U_4=-\frac ka\left(12-\frac{12}{\sqrt2}+\frac4{\sqrt3}\right)=-5.82\,\frac ka .$$

Creating the four ion pairs costs $4\Delta$. Setting $4\Delta+U_4=0$ gives

$$a_c=\frac{5.82}{4}\,\frac k\Delta=1.46\,R_c\approx3.9\ \text{Å}.$$

The crossing for simultaneous ionisation of all four pairs thus lies about 1.2 Å farther out than in the monomer. Real Li–C contacts in the tetramer are somewhat over 2 Å, as a rough size, and so lie well inside it. The real framework is a distorted cube, and its charges are neither points nor complete, so 3.9 Å shows the direction and scale of the change only. The value of 2.7 Å belongs to the isolated molecule.

The calculated values for that molecule are collected in the numerical output below.

## Table of computed values

```
HAND ESTIMATE
Li ionisation energy, rough input: 5.4 eV
CH3 electron affinity, rough input: 0.08 eV
Coulomb constant k: 14.400 eV angstrom
Ion-pair offset I-A: 5.32 eV
Crossing distance: 2.71 angstrom
Crossing shift for A + 0.1 eV: 0.052 angstrom
COMPUTED INPUTS AND BOND
Li ionisation energy, CCSD: 5.373 eV
CH3 electron affinity, CCSD(T): -0.126 eV
Crossing from computed inputs: 2.62 angstrom
CH3 radical C-H length, MP2: 1.089 angstrom
CH3 anion C-H length, MP2: 1.114 angstrom
CH3 anion H-C-axis angle, MP2: 109.6 degrees
CH3Li C-H length, MP2: 1.110 angstrom
CH3Li H-C-Li angle, MP2: 112.7 degrees
Li-C bond length, MP2: 2.00 angstrom
Crossing minus bond length: 0.71 angstrom
Crossing / bond length: 1.35
ENERGIES RELATIVE TO NEUTRAL Li + CH3
Point-charge attraction at bond: -7.20 eV
Ionic model at bond: -1.88 eV
CCSD(T) at bond: -1.90 eV
CCSD(T) at crossing: -1.12 eV
MIXING AND CHARGE SEPARATION
Effective coupling V: 1.12 eV
Smallest two-state gap: 2.24 eV
Distance of smallest gap: 2.71 angstrom
Two-state ionic weight at bond: 0.82
Dipole at bond, HF: 6.04 D
Dipole / (e times bond length): 0.63
LIMITS OF POINT CHARGES, HF
Coulomb-law error at 40 angstrom: 0.78 percent
Coulomb-law error at 80 angstrom: 0.37 percent
Frozen-ion interaction at crossing: -5.85 eV
Frozen-ion minus point-charge energy: -0.53 eV
Linear estimate of crossing shift: 0.27 angstrom
Orbital relaxation at crossing: -0.80 eV
```
